\section*{SiGe Composition and Biaxial Strain from Two Raman Lines}

\section{Two shifts, two unknowns}

Q: You measure the Raman spectrum of a SiGe film and claim to read off both the germanium content and the strain. Each of them moves every line. How can a line position tell you which one did the moving?

A: A single line position cannot, unless something else is known about the film. Two lines can, if they respond differently. Let $x$ be the Ge fraction. Let $\varepsilon$ be the in-plane strain of a (001) film, equal along the two in-plane cube axes and positive in tension. It is measured from the relaxed alloy of the same composition: if $L(x)$ is the relaxed lattice constant and $L_\parallel$ the actual in-plane one, then $\varepsilon=[L_\parallel-L(x)]/L(x)$. For mode $i$ I assume a linear calibration,
\begin{equation}
\omega_i=\omega_{i0}+a_i x+b_i\varepsilon ,\qquad i=1,2 .
\label{eq:cal}
\end{equation}
Frequencies and both coefficients are in cm$^{-1}$, since $x$ and $\varepsilon$ are pure numbers.

Q: The film is also strained along its normal. Where is that?

A: Inside $b_i$. The free surface carries no normal stress, so with elastic constants $C_{11}$ and $C_{12}$
\begin{equation}
0=C_{11}\varepsilon_{zz}+2C_{12}\varepsilon
\quad\Rightarrow\quad
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,\varepsilon .
\end{equation}
The normal strain is proportional to $\varepsilon$ and needs no third unknown. I take the ratio $C_{12}/C_{11}$ as constant over the range of the calibration. A uniaxially strained stripe has a different strain state, and these $b_i$ do not apply to it. The scattering geometry matters too: biaxial strain splits the optical phonon of silicon into a singlet and a doublet with different strain coefficients. The $b_i$ here are meant for backscattering from the (001) surface, where the selection rules pick out the vibration along the normal. I also assume that the film is uniform over the depth the light probes; otherwise the two lines may average over different material.

Q: Then solve it, without skipping the elimination.

A: Define the shifts $s_i=\omega_i-\omega_{i0}$, so that
\begin{align}
s_1&=a_1x+b_1\varepsilon, & s_2&=a_2x+b_2\varepsilon .
\label{eq:pair}
\end{align}
To remove $\varepsilon$, multiply the first equation by $b_2$, the second by $b_1$, and subtract. To remove $x$, multiply the second by $a_1$, the first by $a_2$, and subtract:
\begin{align}
b_2s_1-b_1s_2&=(a_1b_2-a_2b_1)\,x,\\
a_1s_2-a_2s_1&=(a_1b_2-a_2b_1)\,\varepsilon .
\end{align}
The same bracket appears in both. Calling it $D$, and provided that it is not zero,
\begin{equation}
x=\frac{b_2s_1-b_1s_2}{D},\qquad
\varepsilon=\frac{a_1s_2-a_2s_1}{D},\qquad
D=a_1b_2-a_2b_1 .
\label{eq:sol}
\end{equation}

Q: Show me numbers.

A: I use round model coefficients, with signs and rough sizes chosen to represent the three SiGe modes in silicon-rich films. They are not a laboratory calibration. In real alloys the Si--Ge line is strongly curved: its slope decreases steadily across the silicon-rich range, vanishes near the middle of the composition range and then turns negative. A constant slope, with $\omega_{i0}$ as the fitted intercept, is therefore only a local fit over a narrow range of $x$. The value 15 suits films near 30\% Ge and must not be carried over to much lower Ge contents or to germanium-rich films.
\begin{center}
\begin{tabular}{lrrrr}
mode & $\omega_{i0}$ & $a_i$ & $b_i$ & $\sigma_i$\\
Si--Si & 520 & $-70$ & $-800$ & 0.1\\
Si--Ge & 400 & 15 & $-600$ & 0.2\\
Ge--Ge & 280 & 15 & $-400$ & 0.2
\end{tabular}
\end{center}
All entries are in cm$^{-1}$; $\sigma_i$ is the standard error of a line position. Suppose the Si--Si and Si--Ge lines are found at 506.8 and 410.2 cm$^{-1}$. Then $s_1=-13.2$ and $s_2=10.2$ cm$^{-1}$, and
\begin{align}
D&=(-70)(-600)-(15)(-800)=54000\ \mathrm{cm^{-2}},\\
x&=\frac{(-600)(-13.2)-(-800)(10.2)}{54000}=\frac{16080}{54000}=0.298,\\
\varepsilon&=\frac{(-70)(10.2)-(15)(-13.2)}{54000}=\frac{-516}{54000}=-0.00956 .
\end{align}
The film has about 30\% Ge and is compressed in its plane by 0.96\%.

\section{When the solution is not unique}

Q: What does $D=0$ mean for the film, rather than for the algebra?

A: It means that some change of the film is invisible. Take $b_1\neq0$ and change the composition by $\delta x$ and the strain by $\delta\varepsilon=-(a_1/b_1)\delta x$. Line 1 stays put by construction. Line 2 moves by
\begin{equation}
a_2\,\delta x-\frac{b_2a_1}{b_1}\,\delta x=-\frac{D}{b_1}\,\delta x ,
\end{equation}
which vanishes when $D=0$. If a second mode had responses proportional to those of Si--Si here, a composition change of $0.10$ accompanied by a strain change of $-(-70/{-800})(0.10)=-0.00875$ would leave both lines fixed.

For nonzero $b_1$ and $b_2$,
\begin{equation}
D=b_1b_2\left(\frac{a_1}{b_1}-\frac{a_2}{b_2}\right),
\end{equation}
so the two modes must weigh composition against strain in different ratios. If the ratios are equal, larger coefficients do not help.

Q: Many films are grown coherently on silicon. Does that change the count of unknowns?

A: Yes. Write $L(x)=L_{\rm Si}(1+\eta x)$ with a constant $\eta$. This is an approximation: the lattice constant of real SiGe lies slightly below the straight line from Si to Ge, so $\eta$ must be fitted to the composition range of interest. For silicon-rich films measured by the Si--Si line alone, the end-point value would overestimate $x$ by roughly a tenth of its value. A coherent film has $L_\parallel=L_{\rm Si}$, hence
\begin{equation}
\varepsilon=\frac{1}{1+\eta x}-1\simeq-\eta x
\end{equation}
to leading order in $\eta x$. Each line then obeys $s_i\simeq(a_i-b_i\eta)x$, and one line suffices if $a_i\neq b_i\eta$. That gain comes from knowing that the film is coherent. If it may have partly relaxed, both unknowns return.

\section{A condition that does not depend on units}

Q: So your condition for a good inversion is that $D$ should be large?

A: No. Large compared with what? If strain is expressed in percent, every $b_i$ falls by a factor of 100, and so does $D$, while the measurement is unchanged. The ordinary condition number of the coefficient matrix, the ratio of its larger to its smaller singular value, has the same defect. For the Si--Si/Si--Ge pair it is 18.6 with strain as a fraction and 9.6 with strain in percent.

Q: Then start from what matters, the errors.

A: Let the line positions have independent errors $\delta_1,\delta_2$ with zero mean and standard deviations $\sigma_1,\sigma_2$. Equation (\ref{eq:sol}) is linear, so the parameter errors are
\begin{equation}
\delta x=\frac{b_2\delta_1-b_1\delta_2}{D},\qquad
\delta\varepsilon=\frac{a_1\delta_2-a_2\delta_1}{D}.
\end{equation}
On squaring and averaging, the cross terms $\langle\delta_1\delta_2\rangle$ vanish:
\begin{equation}
\sigma_x^2=\frac{b_2^2\sigma_1^2+b_1^2\sigma_2^2}{D^2},\qquad
\sigma_\varepsilon^2=\frac{a_2^2\sigma_1^2+a_1^2\sigma_2^2}{D^2}.
\label{eq:noise}
\end{equation}
Now measure each shift in units of its own error. The responses to composition and to strain become two vectors,
\begin{equation}
\mathbf u=\left(\frac{a_1}{\sigma_1},\frac{a_2}{\sigma_2}\right),\qquad
\mathbf v=\left(\frac{b_1}{\sigma_1},\frac{b_2}{\sigma_2}\right),
\end{equation}
with an angle $\theta$ between them. The area of the parallelogram they span is
\begin{equation}
|\mathbf u||\mathbf v||\sin\theta|=|u_1v_2-u_2v_1|=\frac{|D|}{\sigma_1\sigma_2}.
\label{eq:area}
\end{equation}
In (\ref{eq:noise}), take $\sigma_1^2\sigma_2^2$ out of each numerator. What remains is $|\mathbf v|^2$ in the first and $|\mathbf u|^2$ in the second. With (\ref{eq:area}) this gives
\begin{equation}
\sigma_x=\frac{\sigma_1\sigma_2|\mathbf v|}{|D|}=\frac{1}{|\mathbf u||\sin\theta|},\qquad
\sigma_\varepsilon=\frac{\sigma_1\sigma_2|\mathbf u|}{|D|}=\frac{1}{|\mathbf v||\sin\theta|}.
\label{eq:sine}
\end{equation}
A change of strain unit stretches $\mathbf v$ but does not turn it, so $\theta$ is free of that choice.

Q: What does the sine mean physically?

A: Compare with a measurement in which $\varepsilon$ is already known. Then $x$ follows from a weighted fit to both lines. With $y_i=(s_i-b_i\varepsilon)/\sigma_i$, minimizing $\sum_i(y_i-u_ix)^2$ gives
\begin{equation}
\sum_i u_i(y_i-u_ix)=0
\quad\Rightarrow\quad
x=\frac{\mathbf u\cdot\mathbf y}{|\mathbf u|^2}.
\end{equation}
Each $y_i$ has unit variance, so the variance of $x$ is $|\mathbf u|^2/|\mathbf u|^4$ and its error is $1/|\mathbf u|$. The same argument gives $1/|\mathbf v|$ for $\varepsilon$ when $x$ is known. Hence
\begin{equation}
F=\frac{1}{|\sin\theta|}
\end{equation}
is the factor by which either error grows because the other parameter must be found from the same two lines.

Q: Are the two errors at least independent of each other?

A: In general they are not. Their covariance is
\begin{equation}
\langle\delta x\,\delta\varepsilon\rangle
=-\frac{a_2b_2\sigma_1^2+a_1b_1\sigma_2^2}{D^2}
=-\frac{\sigma_1^2\sigma_2^2\,\mathbf u\cdot\mathbf v}{D^2}.
\end{equation}
Dividing by $\sigma_x\sigma_\varepsilon=\sigma_1^2\sigma_2^2|\mathbf u||\mathbf v|/D^2$ leaves the correlation coefficient $-\cos\theta$. In the example it is $-0.89$: a composition that comes out too high tends to go with a strain that comes out too compressive.

\section{From the angle to a condition number}

Q: You dismissed the condition number because it depends on units. Can it be rescued?

A: Yes. First measure each shift in units of its own error, as above; then take the smallest condition number over all units of the two parameters. Changing those units multiplies the columns $\mathbf u$ and $\mathbf v$ by positive factors $\alpha$ and $\beta$. Let $A$ be the matrix with columns $\alpha\mathbf u$ and $\beta\mathbf v$, and let its singular values be $p\ge q>0$. Their squares sum to the sum of the squared entries of $A$, and their product is $|\det A|$. With $\kappa=p/q$,
\begin{align}
\kappa+\frac1\kappa&=\frac{p^2+q^2}{pq}
=\frac{\alpha^2|\mathbf u|^2+\beta^2|\mathbf v|^2}{\alpha\beta|\mathbf u||\mathbf v||\sin\theta|}
\nonumber\\
&=\frac{1}{|\sin\theta|}\left(t+\frac1t\right),\qquad
t=\frac{\alpha|\mathbf u|}{\beta|\mathbf v|}.
\end{align}
Since $t+1/t=2+(1-t)^2/t\ge2$, the minimum lies at $t=1$, where the two columns are equally long. For $\kappa\ge1$ the left side increases with $\kappa$, so this also minimizes $\kappa$ itself:
\begin{equation}
\kappa_{\min}+\frac{1}{\kappa_{\min}}=\frac{2}{|\sin\theta|}=2F .
\label{eq:kF}
\end{equation}
To solve for $\kappa_{\min}$, scale both columns to unit length and call that matrix $N$. Then $N^{T}N$ has ones on the diagonal and $\cos\theta$ off it. Its eigenvalues are $1\pm\cos\theta$, and therefore
\begin{equation}
\kappa_{\min}=\sqrt{\frac{1+|\cos\theta|}{1-|\cos\theta|}} .
\end{equation}

Q: And the condition you promised?

A: Choose the largest condition number $K\ge1$ you will accept. By (\ref{eq:kF}), $|\sin\theta|=2\kappa_{\min}/(1+\kappa_{\min}^2)$. The derivative of $2\kappa/(1+\kappa^2)$ is $2(1-\kappa^2)/(1+\kappa^2)^2$, which is negative for $\kappa>1$, so the function falls steadily. Therefore
\begin{equation}
\kappa_{\min}\le K
\iff
|\sin\theta|=\frac{|D|}{\sigma_1\sigma_2|\mathbf u||\mathbf v|}\ge\frac{2K}{1+K^2}.
\label{eq:cond}
\end{equation}
This is the condition for a well-conditioned inversion. For $K=5$ the sine must be at least $10/26=0.385$.

Q: What does $\kappa_{\min}$ limit?

A: Relative errors in the balanced units. Put $\mathbf q=(|\mathbf u|x,|\mathbf v|\varepsilon)$ and let $\mathbf y=N\mathbf q$ be the noise-weighted shifts. With $p$ and $q$ now the singular values of $N$, we have $|\mathbf y|\le p|\mathbf q|$ and $|\delta\mathbf y|\ge q|\delta\mathbf q|$, so
\begin{equation}
\frac{|\delta\mathbf q|}{|\mathbf q|}\le\kappa_{\min}\frac{|\delta\mathbf y|}{|\mathbf y|} .
\end{equation}
Equality holds when $\mathbf q$ lies along the direction of largest response and its error along that of smallest response. For other directions this is a bound, not the expected error.

\section{Choosing the pair of modes}

Q: There are three modes. Does it matter which two I use?

A: Very much, in this model. For Si--Si with Si--Ge the vectors are $\mathbf u=(-700,75)$ and $\mathbf v=(-8000,-3000)$, of lengths 704 and 8544. Equation (\ref{eq:area}) gives
\begin{equation}
|\sin\theta|=\frac{54000}{(0.1)(0.2)(704)(8544)}=0.449 .
\end{equation}
The same calculation for all pairs yields:
\begin{center}
\begin{tabular}{lrrrrr}
pair & $|\sin\theta|$ & $F$ & $\kappa_{\min}$ & $\sigma_x$ & $\sigma_\varepsilon$\\
Si--Si, Si--Ge & 0.449 & 2.2 & 4.2 & 0.0032 & 0.00026\\
Si--Si, Ge--Ge & 0.345 & 2.9 & 5.6 & 0.0041 & 0.00035\\
Si--Ge, Ge--Ge & 0.196 & 5.1 & 10.1 & 0.048 & 0.0014
\end{tabular}
\end{center}
Simulated line errors reproduce the unrounded values behind the last two columns to within 1\%, as the numerical output shows. The last pair is poorly conditioned because both modes rise with $x$ and fall with tensile strain, in similar ratios: $a_i/b_i$ is $-0.025$ for Si--Ge and $-0.0375$ for Ge--Ge, against $+0.0875$ for Si--Si. That is only part of the reason for its large composition error. Compared with the first pair, $F$ is 2.3 times larger, while $|\mathbf u|$ is 6.6 times smaller; together they make $\sigma_x$ about 15 times larger. These figures belong to the model slopes. In a real alloy the Si--Ge slope changes with $x$, and the angle of this pair changes strongly with it; what persists in silicon-rich films is the small $|\mathbf u|$. If all three lines are measurable and equally well calibrated, a weighted fit to all of them has random errors no larger than those of any pair.

Q: The middle pair fails your limit $K=5$, yet its errors look perfectly usable.

A: They are, if they meet your needs. The limit $K$ restricts amplification, not absolute error. If you require $\sigma_x\le X$ and $\sigma_\varepsilon\le E$, equation (\ref{eq:sine}) turns both demands into
\begin{equation}
|\sin\theta|\ge\max\left(\frac{1}{X|\mathbf u|},\frac{1}{E|\mathbf v|}\right).
\end{equation}
Take $X=0.01$ and $E=0.001$. Either pair containing Si--Si needs a sine of only 0.142 and passes, since 0.449 or 0.345 is available. For Si--Ge with Ge--Ge, $|\mathbf u|$ is only 106 and the required sine is 0.943, far above the available 0.196. Good conditioning and sufficient accuracy are separate requirements.

Q: Then I shall measure the Si--Si line ten times better. Surely that improves the conditioning.

A: It reduces the errors but worsens the conditioning. As $\sigma_1\to0$ with $a_1$ and $b_1$ nonzero, the first components dominate both vectors, and
\begin{equation}
|\sin\theta|\to\frac{|D|}{|a_1b_1|}\,\frac{\sigma_1}{\sigma_2}\to0,
\qquad
\sigma_x\to\frac{|b_1|\sigma_2}{|D|}.
\end{equation}
For Si--Si with Si--Ge the limiting error is $(800)(0.2)/54000=0.0030$, hardly below the present 0.0032. One perfect line fixes one combination of $x$ and $\varepsilon$; the other combination still rests on the poorer line. The factor $F$ grows because the error with known strain, its standard of comparison, tends to zero. Here the effort belongs in the Si--Ge line.

Q: Is there an ideal case?

A: Yes, $\cos\theta=0$, where $F=\kappa_{\min}=1$ and the errors are uncorrelated. It requires
\begin{equation}
\frac{a_1b_1}{\sigma_1^2}+\frac{a_2b_2}{\sigma_2^2}=0 ,
\end{equation}
so, if neither product is zero, $a_1b_1$ and $a_2b_2$ must have opposite signs. For Si--Si and Si--Ge they are $56000$ and $-9000$ cm$^{-2}$, and the balance would need $\sigma_2/\sigma_1=\sqrt{9000/56000}=0.40$. The actual ratio is 2.

\section{Errors that averaging does not remove}

Q: All this concerns random errors. What if the calibration itself is wrong?

A: Let $r_i$ be the measured shift minus the one the nominal calibration predicts at the true $x$ and $\varepsilon$. The measured shifts are then $s_i=a_ix+b_i\varepsilon+r_i$. Inserting them in (\ref{eq:sol}) returns the true values plus
\begin{equation}
\Delta x=\frac{b_2r_1-b_1r_2}{D},\qquad
\Delta\varepsilon=\frac{a_1r_2-a_2r_1}{D}.
\label{eq:bias}
\end{equation}
No small-error expansion is involved. The misfit may come from the spectrometer, a wrong coefficient, curvature, or laser heating.

Q: Give me cases, for the pair you recommend.

A: I take the solution found above as the true film. A common spectrometer offset of $0.5$ cm$^{-1}$ has $r_1=r_2=0.5$ cm$^{-1}$, so
\begin{align}
\Delta x&=\frac{(-600+800)(0.5)}{54000}=0.0019,\\
\Delta\varepsilon&=\frac{(-70-15)(0.5)}{54000}=-0.00079 .
\end{align}
The composition shifts by less than its random error, but the strain by about three times its own. Next, let the true $b_1$ be 5\% larger in magnitude than the nominal one. Then $r_1=(0.05)(-800)(-0.009556)=0.38$ cm$^{-1}$ and $r_2=0$, which gives $\Delta x=-0.0042$ and $\Delta\varepsilon=-0.00011$. This time it is mainly the composition that suffers.

Finally, suppose the Si--Ge line has a neglected term $-5x^2$ cm$^{-1}$. The coefficient is only an illustration: the real line is curved several times more strongly, and a linear fit absorbs this only over a narrow range of $x$. At $x=0.298$ this is $r_2=-0.44$ cm$^{-1}$, and (\ref{eq:bias}) gives $\Delta x=-0.0066$ and $\Delta\varepsilon=0.00057$, each about twice the random error.

Q: So what may I write in the report?

A: From these two lines, $x=0.298\pm0.003$ and $\varepsilon=(-0.956\pm0.026)\%$, where the ranges are one standard deviation of random line-position error alone. State the correlation of $-0.89$ beside them, and give the calibration uncertainty separately: misfits of a few tenths of a cm$^{-1}$ can shift $x$ and $\varepsilon$ by more than the quoted ranges, and repeating the measurement will not reveal those that stay the same from run to run.

\section*{Calculated quantities}
\begin{verbatim}
Round model calibration; a per unit x, b per unit strain
Si-Si: w0=520, a=-70, b=-800, sigma=0.1 cm^-1
Si-Ge: w0=400, a=15, b=-600, sigma=0.2 cm^-1
Ge-Ge: w0=280, a=15, b=-400, sigma=0.2 cm^-1
Measured Si-Si, Si-Ge: 506.8, 410.2 cm^-1
Shifts s1, s2: -13.2, 10.2 cm^-1
Ge fraction x = 0.2978 (dimensionless)
Strain eps = -0.009556 = -0.9556 %
Chosen limit K=5: required |sin theta|=0.3846
Targets: sigma_x=0.010, sigma_eps=0.0010
Pair Si-Si / Si-Ge: D=54000 cm^-2
  |u|=704.01, |v|=8544.00 (dimensionless)
  cos theta=0.8936, |sin theta|=0.4489
  inflation F=2.228, best kappa=4.219
  sigma_x=0.00316, sigma_eps=0.000261
  simulated: 0.00316, 0.000260
  error correlation=-0.8936
  sine needed for targets=0.1420; targets met: True
  kappa within K: True
Pair Si-Si / Ge-Ge: D=40000 cm^-2
  |u|=704.01, |v|=8246.21 (dimensionless)
  cos theta=0.9388, |sin theta|=0.3445
  inflation F=2.903, best kappa=5.628
  sigma_x=0.00412, sigma_eps=0.000352
  simulated: 0.00413, 0.000353
  error correlation=-0.9388
  sine needed for targets=0.1420; targets met: True
  kappa within K: False
Pair Si-Ge / Ge-Ge: D=3000 cm^-2
  |u|=106.07, |v|=3605.55 (dimensionless)
  cos theta=-0.9806, |sin theta|=0.1961
  inflation F=5.099, best kappa=10.099
  sigma_x=0.04807, sigma_eps=0.001414
  simulated: 0.04797, 0.001412
  error correlation=0.9806
  sine needed for targets=0.9428; targets met: False
  kappa within K: False
Raw condition number, strain as fraction: 18.560
Raw condition number, strain in percent: 9.571
Hidden change: dx=0.10, deps=-0.00875
Bias, common offset +0.5 cm^-1: misfits 0.5000, 0.5000 cm^-1
  dx=0.00185, deps=-0.000787
Bias, true Si-Si b larger by 5 %: misfits 0.3822, 0.0000 cm^-1
  dx=-0.00425, deps=-0.000106
Bias, Si-Ge curvature -5 x^2 cm^-1: misfits 0.0000, -0.4434 cm^-1
  dx=-0.00657, deps=0.000575
\end{verbatim}
